# Why Stronger Screening Cannot Give Paramagnetic GW a Mott Gap

**Q:** I think paramagnetic GW misses the Mott gap because its screened interaction \(W\) is not good enough. GW corrects the gaps of semiconductors through screening. With stronger, properly dynamic screening it should also split a half-filled band.

**A:** Let us test that where everything can be solved. Take one orbital per site,
\[
H=-t\sum_{\langle ij\rangle\sigma}(c^\dagger_{i\sigma}c_{j\sigma}+\text{h.c.})+U\sum_i n_{i\uparrow}n_{i\downarrow},
\]
with \(U>0\), on a bipartite lattice, where the chemical potential \(\mu=U/2\) gives one electron per site. Frequencies are measured from \(\mu\), and \(\hbar=k_B=1\). "Paramagnetic" means that spin and translation symmetry are kept. The static mean-field energy is \(U/2\) and cancels \(\mu\), so \(\Sigma\) will denote the self-energy beyond it:
\[
G(k,\omega)^{-1}=\omega-\varepsilon_k-\Sigma(k,\omega).
\]
Begin with \(t=0\), a single atom. What is its \(G\)?

**Q:** The number \(n_\downarrow\) commutes with \(H\), so a spin-up electron sees a fixed level: \(-\mu=-U/2\) if \(n_\downarrow=0\), and \(U-\mu=U/2\) if \(n_\downarrow=1\). At half filling each case has probability one half. Therefore
\[
G=\frac12\left[\frac1{\omega+U/2}+\frac1{\omega-U/2}\right]=\frac{\omega}{\omega^2-U^2/4}.
\]

**A:** Now invert it. With \(\varepsilon=0\),
\[
\Sigma=\omega-\frac1G=\omega-\frac{\omega^2-U^2/4}{\omega}=\frac{U^2}{4\omega}.
\]
The self-energy has a pole at the chemical potential, at any temperature. Its weight \(U^2/4\) is the variance of the potential \(Un_\downarrow\), since \(n_\downarrow\) is 0 or 1 with equal probability. The gap is \(U\).

**Q:** Is the pole tied to the chemical potential? I can move \(\mu\) inside a gap at low temperature without changing the state.

**A:** It is at \(\mu\) only for the symmetric choice. For other \(\mu\) in the gap, with singly occupied states dominating, put \(x=\omega+\mu-U/2\). The two levels are at \(x=\pm U/2\), so the same algebra gives \(\Sigma=U^2/(4x)\), with its pole at \(\omega=U/2-\mu\). For \(\mu=0.30\,U\) it lies at \(0.20\,U\). The pole belongs to the gap, and symmetry places it in the middle.

**Q:** Why should a pole matter in a band? It might only shift levels.

**A:** Put the atomic self-energy into a chain with \(\varepsilon_k=-2t\cos k\). This is an approximation, but it shows the mechanism. The poles of \(G\) satisfy
\[
\omega-\varepsilon_k-\frac{U^2}{4\omega}=0
\quad\Rightarrow\quad
\omega^2-\varepsilon_k\omega-\frac{U^2}{4}=0,
\]
\[
\omega_\pm=\frac{\varepsilon_k\pm\sqrt{\varepsilon_k^2+U^2}}2 .
\]
The product of the roots is \(-U^2/4\), so neither can be zero: one is above \(\mu\) and one below for every \(k\). Both increase with \(\varepsilon_k\). The gap is therefore \(\omega_+(-2t)-\omega_-(2t)=\sqrt{U^2+4t^2}-2t\), which is \(0.781\,U\) at \(t=U/8\). The formula keeps the pole where the isolated atom has it, whereas hopping moves it (the dimer below has it at \(\pm3t\)), so it shows what a pole does and is no reliable estimate of the true gap.

**Q:** Then GW needs to produce such a pole. Its self-energy is dynamic and has poles. Why not there?

**A:** We have to see where GW puts them. Write the interaction in its spin-independent form, \(\tfrac U2\sum_i n_i(n_i-1)\), which equals the Hubbard term. The polarization \(P\) is then summed over spin, and
\[
W=\frac{U}{1-UP},\qquad W_c=W-U=\frac{U^2P}{1-UP}.
\]
The instantaneous part \(U\) gives exchange \(-U/2\), which with the Hartree term \(U\) makes the static \(U/2\) already removed. At zero temperature the rest is
\[
\Sigma(k,i\omega)=-\frac1N\sum_q\int\frac{d\nu}{2\pi}\,G(k-q,i\omega+i\nu)\,W_c(q,i\nu).
\]
Consider one boson of energy \(\Omega\) and strength \(g\) in \(W_c\), and one electron level \(\varepsilon\):
\[
W_c(i\nu)=-\frac{2g\Omega}{\nu^2+\Omega^2},\qquad G=\frac1{i\omega-\varepsilon}.
\]
Their contribution, before the factor \(1/N\), is
\[
\frac{g\Omega}{\pi}\int d\nu\,\frac1{\nu^2+\Omega^2}\,\frac1{i\omega+i\nu-\varepsilon}.
\]
If \(\varepsilon>0\), the electron factor has its pole at \(\nu=-\omega-i\varepsilon\), in the lower half plane. Close the contour above, around \(\nu=i\Omega\). The factor \(2\pi i\cdot\frac{g\Omega}{\pi}\cdot\frac1{2i\Omega}\) equals \(g\), so the result is \(g/(i\omega-\varepsilon-\Omega)\). If \(\varepsilon<0\), close below around \(\nu=-i\Omega\); the two minus signs cancel and the result is \(g/(i\omega-\varepsilon+\Omega)\). After continuation,
\[
\Sigma\ \text{contains}\quad \frac{g}{\omega-\varepsilon\mp\Omega},
\]
with the upper sign for empty levels and the lower for occupied ones.

**Q:** So the boson moves each pole away from \(\mu\), never towards it.

**A:** Yes, provided \(\Omega\ge0\). Suppose now that a self-consistent GW solution had a gap \(\Delta\). The levels in \(G\) would satisfy \(|\varepsilon|\ge\Delta/2\), and the poles of \(\Sigma\) would be at \(|\omega|\ge\Delta/2\) too. Inside the gap \(\Sigma\) would be real and smooth.

**Q:** That excludes a self-energy pole in the gap. It doesn't yet exclude the gap.

**A:** One more property does. Let the lattice have a momentum \(Q\) with \(\varepsilon_{k+Q}=-\varepsilon_k\), as the chain has for \(Q=\pi\), and let the solution respect particle–hole symmetry. An electron level \(\varepsilon\) at \(k-q\) then has a partner \(-\varepsilon\) at \(k+Q-q\) with equal weight, and both couple to the same bosons \(q\). A term \(g/(\omega-\varepsilon-\Omega)\) in \(\Sigma(k,\omega)\) is matched by \(g/(\omega+\varepsilon+\Omega)\) in \(\Sigma(k+Q,\omega)\). At \(\omega=0\) these are opposite, so
\[
F(k)=\varepsilon_k+\Sigma(k,0),\qquad F(k+Q)=-F(k).
\]
On an infinite lattice \(k\) is continuous. If \(\Sigma(k,0)\) is continuous in \(k\), then \(F\) changes sign between \(k\) and \(k+Q\) and must vanish at some \(k_0\). There
\[
G(k_0,\omega)^{-1}=\omega-\Sigma(k_0,\omega)+\Sigma(k_0,0)\simeq\omega\,[1-\Sigma'(k_0,0)].
\]
The derivative is finite, and for \(g\ge0\) it is not positive, because each term contributes \(-g/(|\varepsilon|+\Omega)^2\). Thus \(G\) has a pole at \(\omega=0\) with nonzero weight, in the middle of the supposed gap. That is a contradiction.

**Q:** I see no condition on the size of \(W\).

**A:** There is none. At zero temperature, under the symmetry and continuity assumptions just made, no self-consistent paramagnetic GW solution with \(\Omega\ge0\) and \(g\ge0\) is gapped, however strong or weak the screening. An instantaneous, frequency-independent \(W\) does no better, since its self-energy has no frequency dependence and so no pole. A self-energy pole in the gap avoids the argument: \(F\) can then change sign through infinity instead of through zero.

**Q:** Suppose I help GW by giving it the exact gapped \(G\) of the atom. Surely the next self-energy preserves the gap?

**A:** We can calculate it. The exact \(G\) has weight \(\tfrac12\) at each of \(\pm U/2\). In
\[
P(i\nu)=2\int\frac{d\omega}{2\pi}\,G(i\omega)\,G(i\omega+i\nu)
\]
a pair of levels on the same side of \(\mu\) gives zero, because the contour can be closed on the side without poles. The two mixed pairs, each with weight \(\tfrac14\), give by residues \(1/(i\nu-U)\) and \(-1/(i\nu+U)\). With \(z=i\nu\),
\[
P=\frac{2}{4}\left[\frac1{z-U}-\frac1{z+U}\right]=\frac{U}{z^2-U^2},
\]
\[
W_c=\frac{U^2P}{1-UP}=\frac{U^3}{z^2-2U^2}.
\]
Comparison with \(2g\Omega/(z^2-\Omega^2)\) gives \(\Omega=\sqrt2\,U\) and \(g=U^2/(2\sqrt2)\approx0.354\,U^2\). Each atomic level carries weight one half, so
\[
\Sigma=\frac g2\left[\frac1{\omega-b}+\frac1{\omega+b}\right]=\frac{g\,\omega}{\omega^2-b^2},\qquad b=\frac U2+\Omega .
\]
This vanishes at \(\omega=0\), where the exact self-energy diverges. Since \(\Sigma'(0)=-g/b^2\), the new \(G\) has a pole at \(\mu\) of weight
\[
Z=\frac1{1+g/b^2}=\frac1{1+0.354/(1.914)^2}\approx0.912 .
\]
A single GW step returns 91% of the spectral weight to the middle of the gap.

**Q:** And if I make the boson much stronger?

**A:** Multiply \(g\) by ten by hand, with \(\Omega\) fixed: \(Z\) falls to 0.509. A larger \(g\) moves weight to satellites at \(\omega^2=b^2+g\), but the central pole remains at \(\omega=0\) for every finite \(g\). Loss of quasiparticle weight is not the opening of a gap.

**Q:** I have an objection. I once evaluated one-shot GW for the atom at finite temperature, starting from \(G_0=1/(i\omega)\), and I did find a pole at zero.

**A:** You were right, and the temperature dependence of that pole is instructive. With \(\beta=1/T\) and fermionic frequencies \(\omega_n=(2n+1)\pi T\),
\[
P(i\nu_m)=2T\sum_n\frac1{i\omega_n}\,\frac1{i\omega_n+i\nu_m}.
\]
For \(m\ne0\), partial fractions turn the summand into \(\frac1{i\nu_m}\left[\frac1{i\omega_n}-\frac1{i\omega_n+i\nu_m}\right]\). Both sums vanish, because positive and negative frequencies cancel. For \(m=0\), using \(\sum_n(2n+1)^{-2}=\pi^2/4\),
\[
P(0)=-2T\sum_n\frac1{\omega_n^2}=-2T\,\frac{\beta^2}{4}=-\frac\beta2 .
\]
The screening is static in the strict sense: it acts at zero boson frequency alone. Then
\[
W_c(0)=\frac{U}{1+\beta U/2}-U=-\frac{\beta U^2/2}{1+\beta U/2},
\]
\[
\Sigma(i\omega)=-T\,W_c(0)\,G_0(i\omega)=\frac{U^2}{2+\beta U}\,\frac1{i\omega}.
\]

**Q:** The form is right, and at \(\beta U=2\) even the weight is \(U^2/4\).

**A:** That is a crossing of two different functions. The exact weight doesn't depend on temperature; this one does. A pole of weight \(w\) splits the level to \(\omega=\pm\sqrt w\), a separation of \(2\sqrt w\). At \(\beta U=100\) the weight is \(1/102\approx0.0098\) in units of \(U^2\), and the separation is \(0.198\,U\) instead of \(U\). At \(\beta U=1000\) it is \(0.063\,U\). The splitting vanishes on cooling, where a Mott gap should be sharpest.

**Q:** So what suppresses it?

**A:** In the spin-independent form of the interaction used here, the ring sum. Keep just the exact second-order term, in which the spin-up electron polarizes the opposite spin once. One spin contributes \(P(0)/2=-\beta/4\), and
\[
\Sigma^{(2)}=-T\,U^2\left(-\frac\beta4\right)\frac1{i\omega}=\frac{U^2}{4\,i\omega},
\]
which is the exact answer for this atom. GW's own second-order term uses the full spin-summed \(P(0)=-\beta/2\), so it lets the electron polarize its own spin as well and has weight \(U^2/2\); summing the rings divides that by \(1+\beta U/2\). The weight is \(T|W_c(0)|\), so stronger screening does raise it, but \(W=U/(1-UP)\) with \(P\le0\) cannot fall below zero, and even complete screening at zero boson frequency, \(W(0)=0\), gives \(W_c(0)=-U\) and a weight of only \(TU\), which vanishes as \(T\to0\). Holding the weight at \(U^2/4\) would need \(W_c(0)=-\beta U^2/4\), which grows without bound on cooling; any \(W_c(0)\) that stays finite loses the pole.

**Q:** Then perhaps the ring sum is a bad \(W\). I could use the exact one.

**A:** The exact one is available. At \(\mu=U/2\) the empty and doubly occupied states have energy 0, and the two singly occupied states have energy \(-U/2\). Hence
\[
\langle(n-1)^2\rangle=\frac{2}{2+2e^{\beta U/2}}=\frac1{1+e^{\beta U/2}} .
\]
The charge \(n\) is conserved, so it responds only at zero frequency, with response \(-\beta\langle(n-1)^2\rangle\). The exact screening is \(W_c(0)=-\beta U^2\langle(n-1)^2\rangle\). Used with \(G_0\), it gives a pole of weight \(U^2\langle(n-1)^2\rangle\). At \(\beta U=10\) the fluctuation is 0.0067, and at \(\beta U=100\) it is about \(2\times10^{-22}\). The charge of the cold atom hardly screens at all, so with the exact \(W\) of the spin-independent form this GW splitting vanishes on cooling as well.

**Q:** But something fluctuates. You said the weight \(U^2/4\) is a variance.

**A:** It is the variance of \(n_\downarrow\). The total charge is fixed at one while the spin is undetermined. A spin-up electron finds on its site either no spin-down electron or one, and these two cases are the two Hubbard levels. In the spin-independent form, \(W\) describes the response of the total charge, which is frozen. In Hedin's exact equations the self-energy contains a third factor besides \(G\) and \(W\), the vertex, and GW replaces it by one. Since this \(W_c\to0\) in the cold atom, the pole has to come from the vertex. GW does depend on how the interaction is written. If only opposite spins interact, as in \(Un_\uparrow n_\downarrow\), the exact screening seen by a spin-up electron is the response of \(n_\downarrow\), \(W_c(0)=-\beta U^2/4\), and with \(G_0\) it gives \(U^2/(4i\omega)\) exactly. The vertex is still needed: with the exact \(G\) the same \(W_c\) gives \(\Sigma=(U^2/4)\,G\), which vanishes at \(\omega=0\). The ring sum of that form gives the weight \((U^2/4)/[1-(\beta U/4)^2]\), which diverges at \(\beta U=4\).

**Q:** An isolated atom has a degenerate ground state. Could that be the whole difficulty? I would like a case with hopping and a unique ground state.

**A:** Take the dimer at zero temperature, with bonding level \(-t\) and antibonding level \(+t\). Its two-electron ground state is \(x|b^2\rangle+y|a^2\rangle\), where both electrons are in the same orbital. In this basis
\[
H=\begin{pmatrix}U/2-2t&U/2\\U/2&U/2+2t\end{pmatrix},
\]
\[
E_2=\frac{U-C}2,\quad C=\sqrt{U^2+16t^2},\quad x^2-y^2=\frac{4t}{C}.
\]
Removing a bonding electron needs the \(b^2\) part and leaves energy \(-t\). The corresponding frequency is \(E_2+t-\mu=t-C/2\), with weight \(x^2\). Adding one needs the \(a^2\) part and leads to three electrons with energy \(U+t\). The frequency is \(U+t-E_2-\mu=t+C/2\), with weight \(y^2\). Combining the fractions and using \(x^2+y^2=1\),
\[
G_b=\frac{\omega-t-\tfrac C2(x^2-y^2)}{(\omega-t)^2-C^2/4}=\frac{\omega-3t}{(\omega-3t)(\omega+t)-U^2/4},
\]
because \((\omega-t)^2-4t^2=(\omega-3t)(\omega+t)\). Therefore
\[
\Sigma_b=\omega+t-\frac1{G_b}=\frac{U^2/4}{\omega-3t}.
\]
The antibonding orbital is the mirror image, with its pole at \(-3t\). The levels nearest \(\mu\) are at \(\pm(C/2-t)\), so the exact gap is \(C-2t\). As \(t\to0\) both self-energy poles move to \(\mu\) with full weight, and the atom is recovered.

**Q:** And one-shot GW, built on the mean-field levels?

**A:** The one transition has energy \(2t\). Treat the dimer as a ring with momenta 0 and \(\pi\). At \(q=\pi\) the prefactor \(2/N\) is one, and
\[
P=\frac1{\nu-2t}-\frac1{\nu+2t}=\frac{4t}{\nu^2-4t^2},
\]
\[
W_c=\frac{4U^2t}{\nu^2-h^2},\qquad h^2=4t^2+4Ut .
\]
The boson strength is \(g=2U^2t/h\), and the factor \(1/N=1/2\) halves it in \(\Sigma\). Momentum \(\pi\) connects the bonding orbital to the empty level \(+t\), so
\[
\Sigma_b^{GW}=\frac{R}{\omega-t-h},\qquad R=\frac{U^2t}{h}.
\]
The poles of \(G_b\) follow from \((\omega+t)(\omega-t-h)=R\):
\[
\omega=\frac h2\pm\frac12\sqrt{(2t+h)^2+4R}.
\]
The lower root and its antibonding mirror image bound the gap,
\[
\Delta_{GW}=\sqrt{(2t+h)^2+4R}-h .
\]

**Q:** Let me put in \(t=U/8\), with \(U=1\). I get \(h=\sqrt{0.0625+0.5}=0.75\) and \(R=0.125/0.75=0.167\). The GW gap is \(\sqrt{1+0.667}-0.75=0.541\). The exact gap is \(\sqrt{1.25}-0.25=0.868\). GW is too small, but it has a gap.

**A:** A dimer has two separate momenta, so \(F\) can jump from one sign to the other without passing through zero. The argument for the infinite lattice doesn't forbid this gap. Its fate as \(t\to0\) is what matters. Then \(h\simeq2\sqrt{Ut}\) and \(R\simeq\tfrac12U^{3/2}t^{1/2}\), and \(4R\) dominates the square root:
\[
\Delta_{GW}\simeq\sqrt{4R}\simeq\sqrt2\,U^{3/4}t^{1/4}\to0 .
\]
The GW poles also approach \(\mu\), but their weight \(R\) vanishes. At \(t/U=10^{-4}\) the gaps are \(0.123\,U\) in GW and \(0.9998\,U\) exactly. At \(10^{-6}\) the GW gap is \(0.043\,U\).

**Q:** That limit goes towards isolated atoms. What if I keep \(t=U/8\) and make the system larger?

**A:** The same one-shot calculation can be done on rings of \(N=4m+2\) sites, which have closed shells in mean field. The separation of the two central poles of \(G\) at the Fermi points is an upper bound on the GW gap. It is \(0.291\,U\) for 6 sites, \(0.176\,U\) for 10 and \(0.0064\,U\) for 270. The mean-field gap \(4t\sin(\pi/N)\) is \(0.0058\,U\) at 270 sites, so at that size GW enlarges a finite-size level spacing by about a tenth. Exact diagonalization gives gaps of \(0.670\,U\) for 6 sites and \(0.628\,U\) for 10. Two sizes don't establish the infinite-chain limit, but at 10 sites the exact gap is already more than three times the GW bound. The numerical check obtains these values and tests the atomic and dimer formulas independently.

**Q:** Yet GW calculations of magnetic insulators can have gaps. Doesn't that contradict all this?

**A:** No, because magnetic order removes one of the assumptions. A staggered static potential \(m\), opposite for the two spins, couples \(k\) to \(k+Q\):
\[
\begin{pmatrix}\varepsilon_k&m\\m&-\varepsilon_k\end{pmatrix}
\quad\Rightarrow\quad \omega=\pm\sqrt{\varepsilon_k^2+m^2}.
\]
This has a gap of at least \(2|m|\), although the self-energy matrix is static and has no pole. The scalar function \(F(k)\) no longer decides the matter, since \(G\) is now a matrix. Such a gap relies on the order, however, and doesn't explain an insulator whose spins are disordered.

**Q:** Then my error was to treat the paramagnetic gap as a question of how large \(W\) is. What I should ask of a method is whether its self-energy can have a pole inside the gap.

**A:** For this half-filled single band on an infinite lattice, with the symmetry and continuity assumed above, that is a necessary condition. It is not sufficient, because the pole must also keep its weight: in one-shot GW for the dimer at \(t/U=10^{-4}\) the pole \(t+h=0.020\,U\) lies inside the half gap \(0.061\,U\), yet that gap closes as \(t\to0\) because \(R\) vanishes. In the atom the pole records that an electron meets the site in one of two spin configurations. A correction meant to describe the paramagnetic Mott state has to keep that information, which in the cold atom the frozen total-charge response in \(W\) doesn't contain.

## Computed results

```
Repulsion U = 1.000 (energy unit), hopping t = 0.125 U
Exact atom: self-energy pole weight = 0.2500 U^2
Exact atom: gap = 1.0000 U
Atom, mu = 0.30 U: pole at 0.20 U
Atom, one-shot GW: beta*U, pole weight (U^2), splitting (U),
  and exact charge fluctuation (dimensionless)
       2  0.25000  1.0000  2.689e-01
      10  0.08333  0.5774  6.693e-03
     100  0.00980  0.1980  1.929e-22
    1000  0.00100  0.0632  7.125e-218
GW fed with the exact atomic Green function:
  boson energy = 1.4142 U, strength = 0.3536 U^2
  weight of midgap pole Z = 0.9120
  Z with boson strength times 10 = 0.5089
Dimer at t = U/8:
  GW boson energy h = 0.7500 U
  bonding self-energy pole, exact: at 0.3750 U, weight 0.2500 U^2
  bonding self-energy pole, GW: at 0.8750 U, weight 0.1667 U^2
  gap exact = 0.8680 U, GW = 0.5410 U
Dimer: t/U, exact gap (U), GW gap (U), GW pole weight (U^2)
  1e-02  0.9808  0.2968  0.04975
  1e-04  0.9998  0.1229  0.00500
  1e-06  1.0000  0.0428  0.00050
Rings at t = U/8: sites, mean-field gap (U), GW central gap (U)
     6  0.2500  0.2907
    10  0.1545  0.1758
    30  0.0523  0.0582
    90  0.0174  0.0192
   270  0.0058  0.0064
Ring of 6 sites, exact gap = 0.6698 U
Ring of 10 sites, exact gap = 0.6278 U
Chain with self-energy U^2/(4w): gap = 0.7808 U
```
